Multiphonon Absorption from a Morse Bond and Its Approximately Exponential Tail

**Q:** A harmonic bond with a dipole linear in its stretch absorbs at one frequency. How can a diatomic model say anything about a glass that absorbs at several times that frequency?

**A:** Anharmonicity lets one photon excite several vibrational quanta. Take a bond of reduced mass M and stretch x in the Morse potential

V(x) = D(1 − e^(−ax))²,

where D is the depth and 1/a the range. Expansion near x = 0 gives V ≈ Da²x², so the harmonic frequency is ω0 = a√(2D/M). Start in the ground state, with dipole μ = qx. The strengths of transitions 0 → m can then be found in closed form. They are discrete lines; turning them into a smooth tail is a separate assumption about the solid.

**Q:** Find the states first, without quoting the spectrum.

**A:** Set X = ax and λ = √(2MD)/(aħ). Two relations follow from ω0:

ω0 = λħa²/M, 4D/(ħω0) = 2λ.

Define s = 2λ − 1. Dividing the Schrödinger equation by ħ²a²/(2M) gives

−ψ″ + λ²(1 − e^(−X))²ψ = εψ, ε = 2ME/(ħ²a²).

Let z = 2λe^(−X) and θ = z d/dz. Since d/dX = −θ and λ²(1 − e^(−X))² = λ² − λz + z²/4,

θ²ψ = (b² − λz + z²/4)ψ, b² = λ² − ε.

Write ψ = z^b e^(−z/2) w. Each θ acting on ψ becomes θ + b − z/2 acting on w, so

θ²w + (2b − z)θw + [(b − z/2)² − z/2]w = (b² − λz + z²/4)w.

The b² and z²/4 terms cancel. With θ²w = z²w″ + zw′, division by z leaves

zw″ + (2b + 1 − z)w′ + (λ − b − ½)w = 0.

A series that does not terminate grows as e^z and spoils normalization, so λ − b − ½ = m, an integer. Thus w is the Laguerre polynomial L_m^(2b), with 2b = s − 2m. Decay at large stretch requires b > 0, hence m < s/2. The energy is λ² − b² in scaled units, so

ω_m = (ħa²/2M)[(s/2)² − (s/2 − m)²]
= (ħa²/2M) m(s − m)
= ω0 m(s − m)/(s + 1).

**Q:** And the overtone matrix elements? They are small, so a loose approximation could ruin them.

**A:** No approximation is needed. First normalize. Write α_L = s − 2m. Because dx = dz/(az) in magnitude, we need ∫z^(α_L−1)e^(−z)(L_m^(α_L))²dz. Use L_m^(α_L) = Σ_(j=0)^m L_j^(α_L−1) and orthogonality with weight z^(α_L−1)e^(−z). The integral becomes

Σ_(j=0)^m Γ(j+α_L)/j! = Γ(m+α_L+1)/(m!α_L).

The sum telescopes because its jth term is the difference of the right side at m = j and m = j − 1. The normalization constant therefore obeys

C_m² = a m!(s − 2m)/Γ(s − m + 1).

Next calculate ⟨m|z^κ|0⟩, which will serve for two kinds of dipole. The powers of z combine into z^(p−1), p = s − m + κ. Insert Rodrigues' formula,

L_m^(α_L) = z^(−α_L)e^z/m! · d^m(e^(−z)z^(m+α_L))/dz^m,

and integrate by parts m times. For p > 0 the boundary terms vanish, giving

∫z^(p−1)e^(−z)L_m^(α_L)dz
= (−1)^m Γ(p)/m! · Π_(j=1)^m (p − α_L − j).

Here p − α_L − j = κ + m − j. The product is therefore (κ)_m = κ(κ+1)…(κ+m−1), and

⟨m|z^κ|0⟩ = (C_0C_m/a)(−1)^m Γ(s−m+κ)(κ)_m/m!.

Differentiate at κ = 0. On the left, ln z = ln(2λ) − X, and the constant drops out by orthogonality for m ≥ 1. On the right, the factor κ in (κ)_m vanishes, so its derivative is (m−1)!:

⟨m|X|0⟩ = (−1)^(m+1)(C_0C_m/a)Γ(s−m)/m.

Now square, using C_0²/a = 1/Γ(s) and C_m²/a = m!(s−2m)/[(s−m)Γ(s−m)]:

|X_m0|² = m!(s−2m)Γ(s−m)/[m²(s−m)Γ(s)].

The oscillator strength is f_m = 2Mω_m|x_m0|²/ħ. Since 2Mω_m/(ħa²) = m(s−m), it reduces to

f_m = (s − 2m)(m−1)!Γ(s−m)/Γ(s)
= (s − 2m)B(m, s−m),

where B is the beta function.

**Q:** Does this respect the harmonic limit and the sum rule?

**A:** At fixed m and s → ∞, Γ(s)/Γ(s−m) is a product of m factors near s, so

f_m → (m−1)!/s^(m−1).

The fundamental tends to 1 and the overtones vanish, as they should for a linear dipole.

For the sum rule, define T_m = Γ(m)Γ(s−m+1)/Γ(s). Then

T_m − T_(m+1) = Γ(m)Γ(s−m)[(s−m) − m]/Γ(s) = f_m.

With T_1 = 1, summation up to a bound order K gives

Σ_(m=1)^K f_m = 1 − K!Γ(s−K)/Γ(s).

The Thomas–Reiche–Kuhn rule makes the total strength 1. The subtracted term is therefore the strength above order K, including transitions that break the bond.

**Q:** An oscillator strength is not a loss in dB/cm. Trace the factors.

**A:** For a weak pulse polarized along the bond, let Ẽ(ω) = ∫E(t)e^(iωt)dt. First-order perturbation theory gives the excited amplitude iqx_m0Ẽ(ω_m)/ħ. The absorbed energy is

ħω_m|qx_m0Ẽ(ω_m)/ħ|² = q²f_m|Ẽ(ω_m)|²/(2M).

In a medium of index n, the pulse energy per area and angular frequency is nε0c|Ẽ(ω)|²/π, for ω > 0. Dividing gives the frequency-integrated cross-section of one bond, πq²f_m/(2ε0cnM). For N bonds per volume with random directions, the mean squared cosine is 1/3:

∫_(line m) α dω = πNq²f_m/(6ε0cnM).

Here α is the power absorption coefficient, and the field at the bond is taken equal to the average field.

To define an envelope, spread each line over half the distance between its neighbours:

Δω_m = (ω_(m+1) − ω_(m−1))/2 = ω0(s−2m)/(s+1).

The factor s − 2m cancels:

α_m = α_*(s+1)B(m, s−m),
α_* = πNq²/(6ε0cnMω0).

Writing the beta functions as gamma functions gives the successive ratio

α_(m+1)/α_m = m/(s−m−1).

**Q:** That ratio depends on m. So the tail is not exponential.

**A:** Correct: an exponential needs a constant ratio. The local logarithmic decay per order is

g_m = ln[(s−m−1)/m],

which falls with m. For m ≪ s it is about ln(s/m), a slowly varying number, and this makes an exponential useful over a few orders. Near the top of the well, m approaches s/2 and g_m tends to zero, so the envelope hardly changes from one order to the next. The levels crowd together there too, however, and the fall per unit photon energy does not vanish.

**Q:** "Slowly varying" is vague. Give me a criterion I can apply to a list of strengths.

**A:** Let y_m = ln α_m, and draw the straight chord from order m1 to m2 = m1 + L. Let K2 bound the magnitude of the second differences y_(m+1) − 2y_m + y_(m−1) inside the window. The departure e_m from the chord vanishes at both ends. Compare it with the parabola

P_m = K2(m−m1)(m2−m)/2,

whose second difference is −K2. Both P_m − e_m and P_m + e_m have non-positive second differences and vanish at the ends. They are concave, hence non-negative between the ends. Therefore

|e_m| ≤ P_m ≤ K2L²/8.

If a factor e^δ is an acceptable error in α, K2L²/8 ≤ δ is sufficient. This holds for any positive list of envelope values. For the Morse bond the second difference is

ln{m(s−m)/[(m−1)(s−m−1)]} > 0,

close to 1/m for 1 ≪ m ≪ s. The logarithmic plot is convex: the chord lies above the true values inside the window and below them beyond it.

**Q:** Try it on something a photonics engineer would recognize.

**A:** Take the Si–O stretch in a silica waveguide cladding, with rough inputs: 1100 cm⁻¹, D = 4.7 eV, n = 1.4 and density 2.2 g/cm³. The charge q = 1.0 e is only illustrative. Four bonds per SiO2 unit give N = 8.82 × 10²² cm⁻³, and the reduced mass is 10.19 u. The quantum is 0.1364 eV, so

s = 4 × 4.7/0.1364 − 1 ≈ 136.8.

The formula for α_* gives 910 cm⁻¹. For m = 2, B(2, s−2) = 1/[(s−1)(s−2)], so

α_2 = 910 × 137.8/(135.8 × 134.8) ≈ 6.85 cm⁻¹.

The next ratios are 0.0149, 0.0226 and 0.0303. Multiplication by 10/ln 10 = 4.343 converts cm⁻¹ to dB/cm:

m = 2: 4647 nm, 30 dB/cm
m = 3: 3121 nm, 0.44 dB/cm
m = 4: 2358 nm, 0.010 dB/cm
m = 5: 1901 nm, 3.0 × 10⁻⁴ dB/cm

For orders 2 to 5, the largest second difference is K2 = ln(0.02258/0.01494) = 0.413. With L = 3 the bound is 0.413 × 9/8 = 0.465; the actual largest departure is 0.374. The chord is thus high by at most a factor e^0.374 ≈ 1.45, while α falls by nearly 10⁵.

The line spacing shrinks slightly with m, so a straight line in photon energy E is not quite the same chord. Through the same end points it is

α ≈ α0 exp(−E/E0),
E0 = (0.6522 − 0.2668) eV / ln(6.845/7.007×10⁻⁵)
= 0.3854 eV/11.49 = 33.5 meV,

with α0 = 1.95 × 10⁴ cm⁻¹. The latter is an intercept, not absorption at zero photon energy.

**Q:** Then may I extend the line to telecom wavelengths?

**A:** With a growing error. At m = 6, or 1596 nm, the model envelope is 1.56 times the extrapolated value. At m = 8 it is 5.5 times, and at m = 10 it is 27 times. For the linear dipole used here, the direction of this error is fixed by convexity, which must now be checked in energy rather than in order number. Between orders m and m + 1 the frequency rises by ω0(s−2m−1)/(s+1), and the definition of g_m gives (s−2m−1)/(s−1) = tanh(g_m/2). The decay per unit energy is therefore proportional to g_m coth(g_m/2), which falls as g_m falls, towards the non-zero limit 2. The plot against energy is convex too, and the extrapolated line lies below the model envelope. This concerns the envelope only: if the bands are not fully merged, the absorption between them can dip under the line.

**Q:** You have still joined isolated lines with a ruler. Why should the absorption between them be smooth?

**A:** It need not be. Suppose locally equal spacing Ω, weights e^(−gk), and normalized Gaussian lines G_r of rms width rΩ. With u = ω/Ω,

Σ_k e^(−gk)G_r(u−k) = e^(−gu)P(u),
P(u) = Σ_k e^(g(u−k))G_r(u−k).

Letting k run over all integers makes P periodic with period 1. Its lth Fourier coefficient is a Gaussian integral over the whole axis:

∫e^(gt)G_r(t)e^(−2πilt)dt
= exp[(g−2πil)²r²/2]
= exp[g²r²/2 − 2π²l²r² − 2πilgr²].

Pairing l with −l yields

P(u) = e^(g²r²/2){1 + 2Σ_(l≥1)e^(−2π²l²r²)cos[2πl(u−gr²)]}.

The mean slope g survives, the level rises by e^(g²r²/2), and the ripple is small when 2e^(−2π²r²) ≪ 1. The integrand e^(gt)G_r(t) peaks at t = gr², so the fictitious lines k ≤ 0 matter little when u exceeds gr² by several r.

In the example the mean spacing is about 1036 cm⁻¹ and the mean decay per order is g = 3.83. An rms width of 350 cm⁻¹ gives r = 0.34, a maximum-to-minimum ripple of 1.53 and a mean lift of 2.3. A width of 150 cm⁻¹ gives a ripple of 195: separate bands, not a tail. These ripples are for equal spacing and constant g; for the actual lines, whose spacing and decay change with order, the ripple is of similar size but varies along the tail. The 350 cm⁻¹ is a stand-in for overlapping bands in the glass, not a derived linewidth.

For the actual Morse lines, the slope between orders 2 and 5 gives E0 = 32.2 meV with that fixed width, and 34.7 meV if the width is 200√m cm⁻¹. The slope is less sensitive than the level. Gaussian wings matter here: a Lorentzian wing falls as a power of frequency and would eventually exceed any exponential.

**Q:** You kept the dipole linear. Is its curvature a small correction?

**A:** No. Consider a dipole with the same slope at x = 0,

μ = q(1 − e^(−κX))/(κa),

which becomes qx as κ → 0. Since e^(−κX) = (s+1)^(−κ)z^κ, the matrix element above applies for s − m + κ > 0. Dividing it by the linear result, and using (κ)_m/[κ(m−1)!] = Π_(j=1)^(m−1)(1+κ/j), gives the amplitude factor

(s+1)^(−κ)[Γ(s−m+κ)/Γ(s−m)] Π_(j=1)^(m−1)(1+κ/j).

At large s and fixed m the first two factors together tend to 1, but the product does not. Dipole curvature therefore enters at the same order in 1/s as the anharmonic force.

At κ = −1 the j = 1 factor is zero: every bound overtone with m ≥ 2 disappears although the bond is anharmonic. Anharmonicity of the potential alone does not guarantee a tail.

With all other inputs fixed, κ = −0.5 multiplies α by 0.26 at m = 2 and 0.10 at m = 4; κ = +0.5 multiplies it by 2.2 and 4.6. Both the level and the slope change, and a large positive κ can even make the logarithmic plot concave over the first few orders. The ratio criterion must therefore be applied to the strengths with the real dipole included.

**Q:** Does the Morse shape matter as well?

**A:** Increasingly with order. In units of ħω0, the potential is (λ/2)(1−e^(−X))², and zero-point motion has X of order λ^(−1/2). A term X^k is therefore of order λ^(1−k/2). Combined with the linear dipole, any contribution containing that term is at most of order λ^(−(k−1)/2). The m-quantum amplitude is of order λ^(−m/2), so its leading value can depend on potential terms up to k = m + 1.

Keeping the Morse terms through X⁴ and dropping the rest changes the strengths at m = 2, 3, 4 and 5 by factors 0.96, 0.98, 0.66 and 0.40. The marked change begins at m = 4, where the missing X⁵ term can enter at leading order.

**Q:** Real waveguides are warm, and the ground-state assumption is not. How much does that cost?

**A:** Let b† be the harmonic raising operator. A unitary change of basis that removes the anharmonic terms turns the linear dipole into a series of commutators. A potential term X^k has degree k in b and b† and order λ^(−(k−2)/2), and each commutator lowers the combined degree by at least two. Starting from X, of degree 1 and order λ^(−1/2), a dipole term of order λ^(−m/2) therefore has degree at most m. At leading order in 1/s, the part that adds m quanta is then proportional to (b†)^m. Absorption from level k is then enhanced by (k+m)!/(k!m!). Let t = e^(−ħω0/k_BT), with occupation (1−t)t^k. Summing the binomial series gives

(1−t)Σ_k [(k+m)!/(k!m!)]t^k = (1−t)^(−m).

Stimulated emission multiplies this by 1 − t^m. With the Bose occupation n_B = t/(1−t), the net factor is

(1+n_B)^m − n_B^m.

These factors apply to integrated line strengths; at a fixed wavelength on a merged, falling tail, the red shift of transitions from excited levels makes the gain smaller. For m = 4, summing the strengths over the Morse levels gives 1.02 at 300 K. At 600 K it gives 1.37, against 1.35 from the leading-order formula.

**Q:** What would you trust in an actual silicon photonic device?

**A:** The steep overall fall with photon energy, not its numerical slope or scale. The calculation shows that an anharmonic bond can produce such a tail if its lines are broad enough to overlap, not that isolated bonds account for the one in silica. Silica cladding does become strongly absorbing in the mid-infrared, and the model envelope rises from 0.44 to 30 dB/cm between about 3.1 and 4.6 µm. At 1596 nm it gives about 10⁻⁵ dB/cm, far below a scattering loss of 1 dB/cm, taken here only for comparison. Yet this is about 1 dB/km, several times the total loss of good silica fibre near that wavelength, roughly 0.2 dB/km. With these inputs and a linear dipole, the model therefore overestimates the absorption of silica there, and its fitted E0 should not be used as a material constant. The empirical infrared edge commonly quoted for silica fibre falls roughly as exp(−48 µm/λ), that is E0 ≈ 26 meV, steeper than the model's 33.5 meV; a different q would shift the level but not this slope.

These are bulk cladding values; a guided mode samples the cladding partially. The inputs are rough, and the effective charge and κ are not fixed by this model at all. Loss scales as q². At m = 4, changing D by −20% or +20%, with ω0, M and q fixed, multiplies the envelope at that line by 2.0 or 0.57; the line also moves, so the change at a fixed wavelength is smaller. A Lorentz local field would multiply the loss by 1.74. The dipole curvature can matter more, as shown above.

The assumption most clearly broken is the isolated bond: silica has a connected network and other vibrational branches, whose combination bands are absent here and whose effect has not been sized. OH impurities are absent too. I would therefore use an exponential only to interpolate, within a window where successive strengths pass the ratio criterion and the bands overlap. Its level should be fitted to the merged absorption, which can differ from the envelope by a factor of two or more. It is not a prediction of absolute loss outside that window. The program prints the model values used in these comparisons.

Values computed for the example and the checks

```
Harmonic wavenumber: 1100 cm^-1
Harmonic quantum: 0.1364 eV
Bond depth: 4.70 eV
Effective charge: 1.0 e
Refractive index: 1.40
Mass density: 2.20 g/cm^3
Reduced mass: 10.193 u
Bond density: 8.820e+22 cm^-3
Morse range parameter a: 21.97 nm^-1
Anharmonic parameter s: 136.85
Envelope prefactor: 909.7 cm^-1
m=1: f = 9.926e-01, next/this envelope = 0.00742
m=2: f = 7.252e-03, next/this envelope = 0.01494
m=3: f = 1.067e-04, next/this envelope = 0.02258
m=4: f = 2.373e-06, next/this envelope = 0.03034
m=5: f = 7.089e-08, next/this envelope = 0.03821
m=6: f = 2.666e-09, next/this envelope = 0.04621
m=2: 4647 nm, 0.2668 eV, alpha = 6.845e+00 cm^-1
m=3: 3121 nm, 0.3973 eV, alpha = 1.023e-01 cm^-1
m=4: 2358 nm, 0.5257 eV, alpha = 2.310e-03 cm^-1
m=5: 1901 nm, 0.6522 eV, alpha = 7.007e-05 cm^-1
m=6: 1596 nm, 0.7767 eV, alpha = 2.678e-06 cm^-1
m=2: loss = 2.973e+01 dB/cm
m=3: loss = 4.442e-01 dB/cm
m=4: loss = 1.003e-02 dB/cm
m=5: loss = 3.043e-04 dB/cm
m=6: loss = 1.163e-05 dB/cm
Window of orders: 2 to 5
Mean log decay per order: 3.830
Exponential energy E0: 33.54 meV
Extrapolated zero-energy alpha: 1.950e+04 cm^-1
Largest log departure from chord: 0.374
Bound on log departure: 0.465
True/extrapolated envelope at m=6: 1.56
True/extrapolated envelope at m=8: 5.51
True/extrapolated envelope at m=10: 27.12
rms 150 cm^-1: ripple max/min = 194.70, mean lift = 1.17
rms 350 cm^-1: ripple max/min = 1.53, mean lift = 2.31
E0 with fixed 350 cm^-1 width: 32.18 meV
E0 with width 200*sqrt(m) cm^-1: 34.73 meV
kappa=-0.5: alpha factor at m=2, 4 = 0.257, 0.102
kappa=+0.5: alpha factor at m=2, 4 = 2.197, 4.603
Depth x 0.8: alpha factor at m=4 = 2.005
Depth x 1.2: alpha factor at m=4 = 0.569
Lorentz local-field factor: 1.742
Thermal factor at 300 K, m=4: 1.0228
Thermal factor at 600 K, m=4: 1.3749 (Bose form 1.3456)
Quartic/Morse strength at m=2,3,4,5: 0.955, 0.975, 0.659, 0.403
```
